# Spin-galvanic current and the inverse Edelstein length: comments on one line

**The line.** Spin is fed into a two-dimensional electron gas with Rashba coupling $\alpha$, polarised along the in-plane unit vector $\hat s$. It drives the current

$$\mathbf j=e\lambda G\,\hat z\times\hat s,\qquad \lambda=\frac{\alpha\tau}{\hbar}.$$

Here $e>0$, $\tau$ is the momentum relaxation time, and $G$ is the rate per area at which $S=n_\uparrow-n_\downarrow$ is injected. The comments take $\hat s=\hat y$, so the claim to be proved is $j_x=-e\lambda G$.

The premises are a parabolic band, weak point scatterers that do not act on spin, elastic scattering, and a Fermi energy at which both spin-split branches are occupied. The contact transfers electrons at points and at the Fermi energy, without memory of their momentum.

## 1. On "injection rate": which spin is counted?

An electron carries angular momentum $\pm\hbar/2$ along $\hat s$. Injection of $S$ at rate $G$ is therefore an angular-momentum flux $\hbar G/2$. Multiplied by $2e/\hbar$, this flux becomes $eG$, a charge current per area. The current $j$ in the gas is a charge current per width, so $j/(eG)$ is a length.

If spin is counted in units of $\hbar$, the injection rate is $G'=G/2$ and the same current reads $2e\lambda G'$. The factor 2 belongs to the counting.

Injection without charging means that spin-up electrons enter at rate $G/2$ and spin-down electrons leave at rate $G/2$.

## 2. On "Rashba coupling": the velocity has two parts

The Hamiltonian, with its sign convention, is

$$H_{\mathbf k}=\frac{\hbar^2k^2}{2m}+\alpha(k_y\sigma_x-k_x\sigma_y).$$

Differentiation with respect to $\hbar k_x$ gives

$$v_x=\frac{\hbar k_x}{m}-\frac{\alpha}{\hbar}\sigma_y .$$

Let $P$ be the density of $\hbar k_x$. Summing over the electrons gives

$$j_x=-e\left(\frac{P}{m}-\frac{\alpha}{\hbar}S\right).$$

A spin density thus enters the current directly. Whether a current flows depends on the momentum that accompanies the spin.

At energy $\varepsilon$ the branches $s=\pm1$, with energies $\hbar^2k^2/2m+s\alpha k$, have the wavenumbers

$$k_s=k_0-s k_\alpha,\qquad k_\alpha=\frac{m\alpha}{\hbar^2},\qquad k_0=\sqrt{k_\alpha^2+\frac{2m\varepsilon}{\hbar^2}} .$$

Both branches have the speed $\hbar k_0/m$. Their densities of states are $g_s=N_0k_s/k_0$ with $N_0=m/(2\pi\hbar^2)$. In direction $\varphi$ the spin of branch $s$ points along $s(\sin\varphi,-\cos\varphi)$.

## 3. On "without memory": where does an injected electron land?

Landing without memory of momentum does not mean landing with zero mean momentum. An electron with spin $+y$ that enters at a point reaches the state $(\varphi,s)$ with a weight equal to the density of states times the spin overlap, $g_s(1-s\cos\varphi)/2$.

Keep four directions, $\varphi=0,\pi/2,\pi,3\pi/2$. Together with the two branches this makes eight Fermi points. The mean wavenumber after landing is

$$\langle k_x\rangle=\frac{\sum_{s,\varphi}k_s^2\cos\varphi\,(1-s\cos\varphi)/2}{\sum_{s,\varphi}k_s(1-s\cos\varphi)/2}
=\frac{k_-^2-k_+^2}{4k_0}=k_\alpha .$$

The total spin survives the landing. If $\chi$ is the spin matrix of the incoming electron, the landing matrix at $\mathbf k$ is proportional to $\frac12[\delta(\varepsilon-H_{\mathbf k})\chi+\chi\,\delta(\varepsilon-H_{\mathbf k})]$. In the sum over $\mathbf k$ the spin-dependent parts of $\delta(\varepsilon-H_{\mathbf k})$ cancel between $\mathbf k$ and $-\mathbf k$, which leaves $N_0\chi$.

The mean velocity right after landing is therefore $\hbar k_\alpha/m-\alpha/\hbar=0$. The electron starts with momentum $\hbar k_\alpha$ and without mean velocity.

A point scatterer acts in the same way: it removes an electron from its state and lets it land again with the same spin. The removal rate is $1/\tau=2\pi n_iu^2N_0/\hbar$, for scatterers of areal density $n_i$ and strength $u$. It is the same for all eight points, because the overlaps with the final states sum to $N_0$ from each of them.

## 4. On "drives the current": one balance suffices

Momentum is lost at rate $P/\tau$. It is regained when scattered electrons land with their spin, and it is supplied by the injected ones. A spin-down electron lands with $-\hbar k_\alpha$, so its removal also supplies $+\hbar k_\alpha$. Hence

$$\frac{dP}{dt}=-\frac P\tau+\hbar k_\alpha\left(\frac S\tau+G\right).$$

In the steady state $P=\hbar k_\alpha(S+G\tau)$. With $\hbar k_\alpha/m=\alpha/\hbar$ the current becomes

$$j_x=-e\frac{\alpha}{\hbar}\,(S+G\tau-S)=-e\frac{\alpha\tau}{\hbar}G .$$

The spin density has dropped out. What remains is the momentum brought by the injected electrons, stored for one relaxation time. The step presumes that $S$ has a steady value, which the next comment supplies.

## 5. On "steady state": a model with four modes

The Rashba term makes spins precess at the rate $\Omega=2\alpha k_0/\hbar$, to leading order in $k_\alpha/k_0$. Electrons that fly along $\pm x$ have their precession axis along $y$, so their $y$ spin stays. Electrons that fly along $\pm y$ have the axis along $x$, so their $y$ spin turns into $z$ spin.

Let $U$ be the $y$ spin density of the first group and $W$ that of the second. Let $Z$ be the $z$ spin density of the electrons along $+y$ minus that of the electrons along $-y$. With $S=U+W$,

$$\begin{aligned}
\dot U&=-\frac U\tau+\frac12\left(\frac S\tau+G\right),\\
\dot W&=-\frac W\tau+\frac12\left(\frac S\tau+G\right)-\Omega Z,\\
\dot Z&=-\frac Z\tau+\Omega W .
\end{aligned}$$

Landing feeds both groups equally and adds nothing to the difference $Z$. The balance of $P$ is the fourth equation. With $x=\Omega\tau$, the steady solution is

$$U=G\tau\left(1+\frac1{x^2}\right),\quad W=\frac{G\tau}{x^2},\quad Z=\frac{G\tau}{x},\quad P=2\hbar k_\alpha G\tau\left(1+\frac1{x^2}\right).$$

It follows that $S=G\tau(1+2/x^2)$ and $P/(\hbar k_\alpha)-S=G\tau$. This is the claimed current, for every $x>0$.

With the directions $\pm x$ alone there would be no $W$ and no $Z$. The spin would then grow as $Gt$, which is why the model has four directions.

## 6. On the second form of the line: what is $\tau_s$?

Define the spin lifetime by the steady balance $G=S/\tau_s$. The current then takes the form

$$j_x=-e\,\frac{\alpha}{\hbar}\,\frac{\tau}{\tau_s}\,(n_\uparrow-n_\downarrow),\qquad
\tau_s=\tau+\frac{2}{\Omega^2\tau}.$$

For $\Omega\tau\ll1$ the second term dominates. This is Dyakonov–Perel relaxation: $1/\tau_s\to\Omega^2\tau/2$, so more frequent scattering prolongs the spin life.

In this limit $\tau_s$ is also the decay time after the source is switched off. The determinant of the $3\times3$ rate matrix for $U,W,Z$ is $-x^2/(2\tau^3)$. As $x\to0$, two of its eigenvalues tend to $-1/\tau$. The third must then tend to $-x^2/(2\tau)=-\Omega^2\tau/2$.

For $\Omega\tau\gg1$ the steady ratio $S/G$ tends to $\tau$. At a given $\tau$ the lifetime changes with $\Omega\tau$, and the density $S=G\tau_s$ changes with it. Their ratio is $G$, so the current per injected spin stays $-e\lambda$.

## 7. On "length": whose length is it?

Follow one injected spin-up electron, with mean momentum $p(t)$ and mean spin $\sigma(t)=\langle\sigma_y\rangle$. It obeys $\dot p=(-p+\hbar k_\alpha\sigma)/\tau$. Both $p$ and $\sigma$ finally decay to zero, so its mean displacement is

$$\int_0^\infty\frac{p-\hbar k_\alpha\sigma}{m}\,dt=\frac{\tau\,p(0)}{m}=\frac{\alpha\tau}{\hbar}=\lambda .$$

During the first flight $p$ stays at $\hbar k_\alpha$, while the spin averaged over the four directions is $\frac12(1+\cos\Omega t)$. The mean velocity is then $(\alpha/2\hbar)(1-\cos\Omega t)$. It starts at zero and grows because the spin part no longer cancels the momentum part.

An injected spin-down electron moves by $-\lambda$. Entering up electrons and leaving down electrons thus contribute equally, and together they give $-e\lambda G$.

## 8. On "injected": a source that gives no current

Suppose that a source adds the same spin equally in all directions, but with zero mean wavenumber. The term $\hbar k_\alpha G$ is then missing from the momentum balance. The steady state has $P=\hbar k_\alpha S$, and the current vanishes although $S$ does not.

Comment 7 shows the reason. Such an electron has $p(0)=0$, hence zero total displacement. It starts with velocity $-\alpha/\hbar$, and its later motion cancels this first step.

A statement about the spin-galvanic current must therefore name the source as well as the spin density. For the local contact at the Fermi energy, the source momentum is $\hbar k_\alpha$ per unit of $S$.

## 9. On the general statement: do four directions distort it?

On the full ring of directions, the sums in comment 3 become integrals over $\varphi$. They contain the averages $\langle\cos\varphi\rangle=0$ and $\langle\cos^2\varphi\rangle=1/2$, which the four directions reproduce. The landing wavenumber is again $k_\alpha$, and the balance in comment 4 is unchanged.

The spin lifetime agrees as well. On the ring, the part of a $y$ spin parallel to the local precession axis survives a flight, and the perpendicular part is reduced by $1/(1+x^2)$. The average is

$$q=\left\langle\cos^2\varphi+\frac{\sin^2\varphi}{1+x^2}\right\rangle=\frac{2+x^2}{2(1+x^2)} .$$

The steady condition $S=q(S+G\tau)$ returns $S=G\tau(1+2/x^2)$. Rotation of the whole problem about $z$ then turns $j_x=-e\lambda G$ for $\hat s=\hat y$ into the vector form at the head of these comments.

## 10. On "reciprocity": which quantity answers the field?

Let the contact be non-magnetic, with spin levels $\mu_\uparrow-\mu_\downarrow=2f$. The power supplied per area is $jE+Gf$, and the linear laws are

$$j=L_{11}E+L_{12}f,\qquad G=L_{21}E+L_{22}f .$$

Displaced charge is even under time reversal and spin is odd. Without a static magnetic field, the Onsager–Casimir relation therefore reads $L_{12}=-L_{21}$. At $E=0$ the spin-galvanic result gives $L_{12}/L_{22}=-e\lambda$. At $G=0$ the second law gives $f=-L_{21}E/L_{22}=-e\lambda E$.

The contact passes no net spin when the gas holds $S=2N_0f$. The reciprocal statement is thus the Edelstein effect,

$$S=-2N_0\,\frac{e\alpha\tau}{\hbar}\,E .$$

The eight Fermi points confirm it without any appeal to reciprocity. Take $\Omega\tau\to\infty$, so that populations suffice. With $v=\hbar k_0/m$ and equilibrium occupation $f_0$, the stationary rate equations are solved by

$$\delta f_s(\varphi)=-eEv\tau\cos\varphi\left(1-s\frac{k_\alpha}{k_0}\right)\left(-\frac{\partial f_0}{\partial\varepsilon}\right).$$

Weighting this with the spin $-s\cos\varphi$ and with $g_s/4$ per point gives $S=-2N_0eEv\tau k_\alpha/k_0$. Since $vk_\alpha/k_0=\alpha/\hbar$, this is the reciprocal result, including its sign.

## 11. On ferromagnetic resonance: numbers for an oxide interface

Take a one-band model of a LaAlO$_3$/SrTiO$_3$ gas below a ferromagnet. The lattice constant of SrTiO$_3$ is 3.905 Å at room temperature (compiled value, Zhang 2017). The model assumes 0.02 electrons per cell area $a^2$, a mass of 0.7 electron masses and $\alpha=$ 30 meV Å.

The two branches hold $n=(k_0^2+k_\alpha^2)/2\pi$ electrons per area. This gives $n=$ 1.31 × 10¹³ cm$^{-2}$, $k_0=$ 0.907 nm$^{-1}$ and $k_\alpha=$ 0.0276 nm$^{-1}$. Since $k_\alpha<k_0$, both branches are occupied at the Fermi energy.

The magnetisation direction $\mathbf m$ precesses right-handedly about $+y$ on a circular cone of half-angle $\theta$. By the spin-pumping law, the angular-momentum flux into the gas is $(\hbar/4\pi)g\,\mathbf m\times\dot{\mathbf m}$, where $g$ is the effective mixing conductance per area, net of backflow. Its $y$ component is constant, and the other two average to zero over a period. Equating the $y$ component to $\hbar G/2$ yields

$$G=g\,\nu\sin^2\theta ,$$

with $\nu$ the resonance frequency. The balance equations are linear, so their time averages obey the steady equations with this $G$.

Assumed values are $g=$ 10¹⁴ cm$^{-2}$, $\nu=$ 9.5 GHz and $\theta=$ 0.03 rad. They give $G=$ 8.55 × 10²⁰ cm$^{-2}$ s$^{-1}$ and $eG=$ 137 A cm$^{-2}$. Three assumed relaxation times lead to the following table.

| $\tau$ (ps) | $\Omega\tau$ | $\tau_s/\tau$ | $S$ (cm$^{-2}$) | $\lambda$ (nm) | $-j_x$ (A/m) |
|---|---|---|---|---|---|
| 0.02 | 0.165 | 74.1 | 1.27 × 10⁹ | 0.0912 | 1.25 × 10⁻⁴ |
| 0.2 | 1.65 | 1.73 | 2.96 × 10⁸ | 0.912 | 0.00125 |
| 2 | 16.5 | 1.01 | 1.72 × 10⁹ | 9.12 | 0.0125 |

In the first row the Dyakonov–Perel term alone gives $\tau_s/\tau=$ 73.1. In the last row $\Omega\tau$ exceeds one, and $\lambda$ spans 23.3 lattice constants. The same formula for $\lambda$ serves all three rows.

## 12. On "current": what does an open circuit show?

A field $E$ along $x$ adds $-neE$ to the momentum balance. The steady current becomes

$$j_x=\frac{ne^2\tau}{m}E-e\lambda G .$$

With no current allowed to flow, the field is

$$E=\frac{m\alpha G}{\hbar e n}=\frac{\hbar k_\alpha G}{en}.$$

The relaxation time cancels. The electric force on the gas balances the momentum that the injected spins deliver per unit time. For the three rows of the table the model gives one and the same field, 1.18 V/m. The open-circuit field thus fixes $\alpha G/n$ once $m$ is known, and $\lambda=\alpha\tau/\hbar$ follows from it once $G/n$ and $\tau$ are known as well.